\section*{Strain Tensor of a Coherent Semipolar Nitride Film with a Free Surface, part 2}

A wide, thin, dislocation-free wurtzite film lies coherently on a thick, unstrained substrate with parallel crystal axes. We seek its strain when the growth plane is tilted by $\theta$ from the c-plane about $y$; the azimuth of the tilt does not matter. Write $s=\sin\theta$ and $c=\cos\theta$. In crystal axes $x,y,z$, with $z$ along the $c$ axis, the growth axes $x',y',z'$ are $\mathbf t=(c,0,-s)$, $\mathbf y=(0,1,0)$ and the outward normal $\mathbf n=(s,0,c)$.

Strain is measured from the relaxed film, tension is positive, and shear strains are tensor components. The misfits $m_a=a_s/a_f-1$ and $m_c=c_s/c_f-1$ (subscript $s$ for substrate, $f$ for relaxed film) form $\mathbf M=\mathrm{diag}(m_a,m_a,m_c)$. Coherency gives
\begin{equation}
\varepsilon_{ij}=M_{ij}+\tfrac12(b_in_j+n_ib_j).
\label{eq:straingeneral}
\end{equation}
The vector $\mathbf b$ follows from zero traction, $\sigma_{tn}=\sigma_{yn}=\sigma_{nn}=0$. Then $e_1=\varepsilon_{tt}=m_ac^2+m_cs^2$, $e_2=\varepsilon_{yy}=m_a$, $\varepsilon_{ty}=\varepsilon_{yn}=0$ and, without an electric field,
\begin{equation}
\varepsilon_{nn}=-\frac{C'_{55}N-C'_{35}S}{\Delta},\qquad
\varepsilon_{tn}=-\frac{C'_{33}S-C'_{35}N}{2\Delta}=sc\,G ,
\label{eq:recap}
\end{equation}
\begin{equation}
\varepsilon_{tn}=\sin\theta\cos\theta\;G(\theta),\qquad
G=-\frac{C'_{33}\hat S-KN}{2\Delta}.
\label{eq:G}
\end{equation}
Here $N=C'_{13}e_1+C'_{23}e_2$, $S=C'_{15}e_1+C'_{25}e_2=sc\,\hat S$ and $\Delta=C'_{33}C'_{55}-C'^{\,2}_{35}>0$. The $C_{ij}$ are the crystal-frame moduli. The $C'_{ij}$ are those of the growth frame, with indices 1, 2, 3 for $tt$, $yy$, $nn$ and 5 for the engineering shear $2\varepsilon_{tn}$:
\begin{align*}
C'_{13}&=(C_{11}+C_{33}-4C_{44})s^2c^2+C_{13}(s^4+c^4),\\
C'_{23}&=C_{12}s^2+C_{13}c^2,\qquad C'_{25}=sc\,(C_{12}-C_{13}),\\
C'_{33}&=C_{11}s^4+C_{33}c^4+2(C_{13}+2C_{44})s^2c^2,\\
C'_{55}&=(C_{11}+C_{33}-2C_{13})s^2c^2+C_{44}(c^2-s^2)^2,\\
C'_{15}&=sc\,(Ac^2-Bs^2),\qquad C'_{35}=sc\,K,\qquad K=As^2-Bc^2,\\
\hat S&=(Ac^2-Bs^2)e_1+(C_{12}-C_{13})e_2,\\
A&=C_{11}-C_{13}-2C_{44},\qquad B=C_{33}-C_{13}-2C_{44}.
\end{align*}

\subsection{Limiting cases}

On the c-plane, $e_1=e_2=m_a$, $C'_{13}=C'_{23}=C_{13}$ and $C'_{33}=C_{33}$. At $\theta=90^\circ$, $e_1=m_c$, $C'_{13}=C_{13}$, $C'_{23}=C_{12}$ and $C'_{33}=C_{11}$. Since $C'_{35}=S=0$ in both cases,
\begin{equation}
\varepsilon_{nn}^{(c)}=-\frac{2C_{13}}{C_{33}}m_a,\qquad
\varepsilon_{nn}^{(m)}=-\frac{C_{12}m_a+C_{13}m_c}{C_{11}} .
\label{eq:limits}
\end{equation}

An elastically isotropic film has $C_{11}=C_{33}$, $C_{12}=C_{13}$ and $C_{11}-C_{12}=2C_{44}$. Then $A=B=0$, so $\hat S=K=0$ and the growth-frame shear vanishes at every tilt, even if $m_a\ne m_c$. The growth-frame shear thus comes from elastic anisotropy, not from anisotropic misfit alone.

\subsection{An intermediate zero}

The vanishing of $\varepsilon_{tn}$ does not identify a c-plane or m-plane film, because $G$ may vanish as well. Its end values follow from Eq.~\eqref{eq:G}:
\begin{align}
G(0)&=-\frac{C_{33}(A+C_{12}-C_{13})+2BC_{13}}{2C_{33}C_{44}}\,m_a,\label{eq:G0}\\
G(90^\circ)&=-\frac{C_{11}\hat S_m-A(C_{13}m_c+C_{12}m_a)}{2C_{11}C_{44}},\label{eq:G90}
\end{align}
with $\hat S_m=-Bm_c+(C_{12}-C_{13})m_a$. Opposite signs imply a zero in between, since $G$ is continuous.

\subsection{The barrier and its misfits}

The example is a 10 nm Al$_{0.15}$Ga$_{0.85}$N barrier on $(11\bar22)$ GaN. The lattice parameters and moduli are rough typical values, interpolated linearly between GaN and AlN. The substrate has $a_s=0.3189$ nm and $c_s=0.5185$ nm; the relaxed film has $a_f=0.317745$ nm and $c_f=0.515455$ nm. Hence
\begin{equation}
m_a=3.635\times10^{-3},\qquad m_c=5.907\times10^{-3}.
\end{equation}
The film moduli $C_{11},C_{12},C_{13},C_{33},C_{44}$ are $390.9$, $143.8$, $106.3$, $394.25$ and $106.65$ GPa. More digits are carried than such values deserve, so that an implementation can be compared line by line. They give $A=71.3$ GPa, $B=74.65$ GPa and $C_{12}-C_{13}=37.5$ GPa.

Equations~\eqref{eq:G0} and \eqref{eq:G90} give $G(0)=-2.54\times10^{-3}$ and $G(90^\circ)=+2.41\times10^{-3}$, so an intermediate zero must exist. It lies at $51.35^\circ$ for these parameters. Its position is sensitive to the moduli: when each is shifted by $+10\%$ or $-10\%$, 29 of the 32 combinations give one zero, between about $42^\circ$ and $66^\circ$, and three give none between $1^\circ$ and $89^\circ$. A scan from $1^\circ$ to $89.5^\circ$ in half-degree steps found one sign change. The shear reaches $-0.66\times10^{-3}$ near $24.5^\circ$ and $+0.48\times10^{-3}$ near $71.5^\circ$.

\subsection{Growth-frame strain}

For $(11\bar22)$, $\tan\theta=c_s/a_s$, so $\theta=58.41^\circ$, $s^2=0.7255$, $c^2=0.2745$ and $sc=0.4462$. The imposed strains are
\begin{equation}
e_1=(0.2745\times3.635+0.7255\times5.907)\times10^{-3}=5.284\times10^{-3}
\end{equation}
and $e_2=3.635\times10^{-3}$. The rotated moduli in GPa are
\begin{align*}
C'_{13}&=135.36,& C'_{23}&=133.51,& C'_{33}&=362.76,& C'_{55}&=135.71,\\
C'_{15}&=-15.44,& C'_{25}&=16.73,& C'_{35}&=13.94 .
\end{align*}
The driving stresses and the determinant are
\begin{align}
N&=(135.36\times5.284+133.51\times3.635)\ \mathrm{MPa}=1200.6\ \mathrm{MPa},\nonumber\\
S&=(-15.44\times5.284+16.73\times3.635)\ \mathrm{MPa}=-20.8\ \mathrm{MPa},\\
\Delta&=(362.76\times135.71-13.94^2)\ \mathrm{GPa}^2=4.904\times10^4\ \mathrm{GPa}^2.\nonumber
\end{align}
Equation~\eqref{eq:recap} then yields
\begin{equation}
\varepsilon_{nn}=-3.328\times10^{-3},\qquad \varepsilon_{tn}=+0.247\times10^{-3}.
\end{equation}
The film contracts along the normal because it is stretched in the plane. The two terms of $S$, $-81.6$ and $+60.8$ MPa, have opposite signs and partly cancel.

\subsection{Crystal-frame strain and stress}

The polarization formula used below takes crystal components. With $\mathbf x=c\,\mathbf t+s\,\mathbf n$ and $\mathbf z=-s\,\mathbf t+c\,\mathbf n$,
\begin{align}
\varepsilon_{xx}&=c^2e_1+s^2\varepsilon_{nn}+2sc\,\varepsilon_{tn},\nonumber\\
\varepsilon_{zz}&=s^2e_1+c^2\varepsilon_{nn}-2sc\,\varepsilon_{tn},\label{eq:crystal}\\
\varepsilon_{xz}&=sc(\varepsilon_{nn}-e_1)+(c^2-s^2)\varepsilon_{tn}.\nonumber
\end{align}
The values are $\varepsilon_{xx}=-0.744$, $\varepsilon_{yy}=3.635$, $\varepsilon_{zz}=2.699$ and $\varepsilon_{xz}=-3.955$, all in $10^{-3}$. The crystal shear is large because the normal and in-plane strains differ in sign and the axes are oblique: the first term gives $-3.84$ and the second $-0.11$. It too vanishes at both end angles.

Zero traction and $\sigma_{ty}=0$ leave $\boldsymbol\sigma=\sigma_{tt}\mathbf t\mathbf t+\sigma_{yy}\mathbf y\mathbf y$. Since $t_xt_z=-sc$,
\begin{equation}
\sigma_{xz}=-sc\,\sigma_{tt}.
\label{eq:basal}
\end{equation}
Here $\sigma_{tt}=1.890$ GPa, $\sigma_{yy}=1.601$ GPa and $\sigma_{xz}=-0.844$ GPa. Hooke's law gives the same shear stress directly: $2C_{44}\varepsilon_{xz}=2\times106.65\times(-3.955)\ \mathrm{MPa}=-844$ MPa. Multiplying the tensor shear by $C_{44}$ instead of $2C_{44}$ in this last step would give half the value.

\subsection{Polarization and electric back-action}

Take piezoelectric constants $e_{31}=-0.37$, $e_{33}=0.85$ and $e_{15}=-0.33$ C/m$^2$, which are rough. The piezoelectric polarization along the normal is
\begin{equation}
P_n=2s\,e_{15}\varepsilon_{xz}+c\left[e_{31}(\varepsilon_{xx}+\varepsilon_{yy})+e_{33}\varepsilon_{zz}\right].
\end{equation}
The two parts are $2.22$ and $0.64$, in $10^{-3}$ C/m$^2$. The spontaneous polarization of the film along $c$ exceeds that of GaN by $-0.008$ C/m$^2$ (rough), which contributes $-4.19\times10^{-3}$ C/m$^2$ along $\mathbf n$. With no free charge, a field-free substrate and relative permittivity 10, continuity of the normal displacement gives
\begin{equation}
E_n=-\frac{(2.22+0.64-4.19)\times10^{-3}\ \mathrm{C/m^2}}{10\,\epsilon_0}\approx0.15\ \mathrm{MV/cm}.
\end{equation}
Without the shear term the same expression gives $0.40$ MV/cm. The field is a small difference of larger terms and is therefore uncertain: with the same strain, $e_{15}=-0.22$ C/m$^2$ would give $0.23$ MV/cm, and $e_{15}=-0.50$ C/m$^2$ only $0.02$ MV/cm. The other constants matter as much. The step of $-0.008$ C/m$^2$ corresponds to a linear interpolation between GaN and AlN; a bowing term of about $0.02\,x(1-x)$ C/m$^2$ would reduce it to about $-0.0055$ C/m$^2$, close to the step at which the field vanishes and changes sign. Taking $e_{33}=1.35$ C/m$^2$ alone gives $0.07$ MV/cm. Neither the size nor the sign of the field is settled by these constants.

The field acts back on the strain. The piezoelectric stress is $-E_np_{ij}$, with $p_{ij}=\sum_kn_ke_{kij}$, so zero traction replaces $N$ by $N-E_np_{nn}$ and $S$ by $S-E_np_{tn}$, where
\begin{align}
p_{nn}&=c\,(s^2e_{31}+c^2e_{33}+2s^2e_{15}),\\
p_{tn}&=sc^2(e_{31}-e_{33})+s(c^2-s^2)e_{15}.
\end{align}
The self-consistent solution has $E_n=0.149$ MV/cm, $\varepsilon_{nn}=-3.339\times10^{-3}$ and $\varepsilon_{tn}=0.239\times10^{-3}$. Relative to the field-free values, the changes are 0.3\% and 3\%.

The m-plane result needs the absence of a normal field. At $\theta=90^\circ$ the normal is $\mathbf x$, and $\sigma_{xz}=2C_{44}\varepsilon_{xz}-e_{15}E_x=0$ gives
\begin{equation}
\varepsilon_{xz}=\frac{e_{15}E_x}{2C_{44}} .
\end{equation}
A gate field of 1 MV/cm produces $-0.155\times10^{-3}$. In the growth frame the sign is reversed, because $\mathbf t=-\mathbf z$ there. On the c-plane $p_{tn}=0$, so a normal field causes no shear.

\subsection{Loss of coherency by basal glide}

By Eq.~\eqref{eq:basal}, the misfit stress drives dislocations to glide on the basal plane on semipolar films with $\sigma_{tt}\ne0$, but not on c-plane or m-plane films. Misfits $m_a$ and $m_c$ of opposite sign can make $\sigma_{tt}$ vanish at an intermediate tilt, and the drive is then absent there too. A rough equilibrium thickness follows from a force balance. A dislocation crossing the film in the basal plane has length $h/s$. For a Burgers vector of length $a_f$ along $\mathbf x$, a lattice translation for $(11\bar22)$, the glide force is $|\sigma_{xz}|a_fh/s$. The misfit segment it leaves at the interface is an edge dislocation. Its energy per length is estimated as $C_{44}a_f^2[\ln(h/a_f)+1]/[4\pi(1-\nu)]$, an isotropic approximation. Equating the two gives
\begin{equation}
h=\frac{C_{44}a_fs}{4\pi(1-\nu)|\sigma_{xz}|}\left[\ln\frac h{a_f}+1\right].
\end{equation}
With $\nu=C_{12}/(C_{11}+C_{12})=0.27$, the larger root is about 19 nm, so the 10 nm barrier lies below the estimate. The smaller root is below one lattice spacing and has no meaning here. Replacing $C_{44}/(1-\nu)=146$ GPa by the anisotropic energy factor of this dislocation, about $165$ GPa, raises the root to 22 nm, or 17 nm if the core term $+1$ is dropped. Other slip systems and barriers to dislocation motion are left out.

If glide removes part of $e_1$, the solution still applies with the remaining elastic $e_1$, because zero traction is unchanged. For this barrier, Eq.~\eqref{eq:recap} reduces to
\begin{align}
\varepsilon_{nn}&=-0.379\,e_1-0.365\,e_2,\nonumber\\
\varepsilon_{tn}&=0.0763\,e_1-0.0429\,e_2 .
\end{align}
A 10\% loss of $e_1$ at fixed $e_2$ changes $\varepsilon_{nn}$ to $-3.13\times10^{-3}$ and $\varepsilon_{tn}$ to $0.21\times10^{-3}$.

\subsection{How far the numbers can be trusted}

Of the effects varied here, the elastic moduli change the strains most; errors in composition and lattice parameters were not examined. When each of the five is shifted by $+10\%$ or $-10\%$, in all 32 combinations, $\varepsilon_{nn}$ ranges from $-3.89$ to $-2.79$ and $\varepsilon_{tn}$ from $-0.26$ to $+0.69$, in $10^{-3}$. At this tilt even the sign of the growth-frame shear is unsettled. The crystal shear is sturdier: over the same 32 combinations, Eq.~\eqref{eq:crystal} keeps it between $-4.29$ and $-3.61$.

Other corrections are smaller. A finite-strain solution, with the same moduli in an energy quadratic in the Green strain, gives $-3.336$ and $0.246$. Its difference from the linear result falls by a factor of $4.00$ when the misfit is halved, as a second-order error should. This covers only the geometric nonlinearity. Third-order elastic constants enter at the same order and can weigh more: an assumed isotropic cubic term with $C_{111}=-2800$, $C_{112}=-800$ and $C_{123}=-400$ GPa moves $\varepsilon_{nn}$ to $-3.29$ and $\varepsilon_{tn}$ to $0.247$. Suppose, as a rough assumption, that GaN expands by $2\times10^{-6}$ K$^{-1}$ more than AlN on both axes. Heating from 300 K to 450 K then adds $0.15\times2\times10^{-6}\times150=0.045\times10^{-3}$ to each misfit. With the moduli held fixed, $e_1$ becomes $5.33\times10^{-3}$ and $\varepsilon_{tn}$ $0.249\times10^{-3}$.

More aluminium raises the misfits nearly in proportion and lowers the thickness at which glide can start. Real devices also break the zero-field assumption: free carriers and gate bias change $E_n$. On the m-plane, 1 MV/cm already causes a shear comparable with the $0.25\times10^{-3}$ found here. On the $(11\bar22)$ barrier itself, $E_n=+1$ MV/cm lowers $\varepsilon_{tn}$ to $0.193\times10^{-3}$ and $\varepsilon_{nn}$ to $-3.40\times10^{-3}$, and the changes grow in proportion to the field. Gate edges and patterned passivation break the zero-traction assumption locally, an effect not estimated here.

\subsection{Tests and use}

The closed form was tested against a solution that uses the full stiffness tensor. Inserting Eq.~\eqref{eq:straingeneral} into $\sigma_{ij}n_j=0$ gives, with repeated indices summed,
\begin{equation}
C_{ijkl}n_jn_l\,b_k=-C_{ijkl}M_{kl}n_j .
\end{equation}
The test moduli, in the order used above, were $310$, $120$, $70$, $450$ and $85$ GPa. The misfits were $0.7$ and $-0.4$ in arbitrary units, as the problem is linear. At tilts of $0$, $20$, $47$, $71$ and $90^\circ$, each with three azimuths, the strains agreed within a relative tolerance of $10^{-5}$ plus an absolute one of $10^{-11}$ of that unit. Direct minimization of the elastic energy agreed within the same relative tolerance plus an absolute one of $2\times10^{-5}$, which allows for its numerical gradients.

In use, the sign convention needs care. Reversing the tilt, $\theta\to-\theta$, reverses $\varepsilon_{tn}$ and $\varepsilon_{xz}$ and leaves the normal strains unchanged. If the substrate is a relaxed alloy buffer, its own lattice parameters enter $m_a$, $m_c$ and $\theta$. The numerical output lists the values at further tilts.

\section*{Computed results}
\begin{verbatim}
Al fraction 0.15; film thickness 10 nm
GaN a, c: 0.3189, 0.5185 nm
film a, c: 0.31774, 0.51545 nm
film C11 C12 C13 C33 C44: [390.9  143.8  106.3  394.25 106.65] GPa
misfit m_a, m_c: 3.635, 5.907 (1e-3)
tilt of (11-22): 58.41 deg
rotated modulus c15: -15.44 GPa
rotated modulus c25: 16.73 GPa
rotated modulus c35: 13.94 GPa
rotated modulus c33: 362.76 GPa
rotated modulus c55: 135.71 GPa
rotated modulus c13: 135.36 GPa
rotated modulus c23: 133.51 GPa
All strains below are in units of 1e-3
(11-22) in-plane x'x', y'y': 5.284, 3.635
(11-22) normal z'z': -3.328; shear x'z': 0.2474
crystal frame xx, yy, zz: -0.744, 3.635, 2.699
crystal frame shear xz: -3.955
stress x'x', y'y': 1.890, 1.601 GPa
basal resolved stress xz: -0.844 GPa
tilt (deg): x'x', z'z', shear x'z'
  0: 3.635, -1.960, 0.0000
 15: 3.787, -2.210, -0.5535
 30: 4.203, -2.740, -0.6255
 45: 4.771, -3.191, -0.2335
 60: 5.339, -3.324, 0.2959
 75: 5.755, -3.121, 0.4632
 90: 5.907, -2.944, 0.0000
intermediate zero of shear: 51.35 deg
most negative shear -0.6634 at 24.5 deg
most positive shear 0.4826 at 71.5 deg
Neglected effects on (11-22):
finite strain: z'z' -3.336, shear 0.2463
finite-strain error ratio, full/half misfit: 4.00
moduli +-10%: z'z' -3.892 to -2.792
moduli +-10%: shear -0.2649 to 0.6915
piezo e31, e33, e15: -0.37, 0.85, -0.33 C/m2
spontaneous step -0.008 C/m2; permittivity 10
open-circuit field along normal: 0.149 MV/cm
open circuit: z'z' -3.339, shear 0.2392
m-plane, gate field 1 MV/cm: crystal shear xz -0.1547
at 450 K: misfit change 0.045, x'x' 5.329, shear 0.2489
rough basal-glide critical thickness: 19.0 nm
\end{verbatim}
